# Real decay rates of a vibrational ladder for Si-H bond breaking: a numerical check

```python
"""Bond survival on a nearest-neighbour vibrational ladder with absorption.

Result under test: dp/dt = A p, with up rates u_n (n -> n+1), down rates
d_n (n -> n-1) and breaking rate k from the top level, has a generator A
similar to a real symmetric negative definite matrix when all u, d, k > 0.
Hence all decay rates are real, positive and distinct, and survival is a sum
of real exponentials. For a start in the ground level the coefficients are
c_j = prod_{i != j} lam_i / (lam_i - lam_j), lam_j being the decay rates.

Symbols: up[n] is the rate n -> n+1, down[n] the rate n+1 -> n,
loss[n] the breaking rate from level n; weights are the reversible weights
pi_n with pi_{n+1} / pi_n = up[n] / down[n].
Multiprecision is used for the Si-H example, whose rates span many decades.
"""
import math
import numpy as np
from mpmath import mp, mpf
from scipy import constants
from scipy.linalg import expm, eigh_tridiagonal

mp.dps = 50


def rate_matrix(up, down, loss):
    """Generator assembled transition by transition (gain and loss)."""
    size = len(loss)
    A = np.zeros((size, size), dtype=object)
    for n in range(size - 1):
        A[n + 1, n] += up[n]
        A[n, n] -= up[n]
        A[n, n + 1] += down[n]
        A[n + 1, n + 1] -= down[n]
    for n in range(size):
        A[n, n] -= loss[n]
    return A


def symmetric_form(up, down, loss):
    """Symmetric matrix predicted by the derivation."""
    size = len(loss)
    H = mp.zeros(size, size)
    for n in range(size):
        H[n, n] = -(mpf(loss[n]) + (up[n] if n < size - 1 else 0)
                    + (down[n - 1] if n > 0 else 0))
        if n < size - 1:
            H[n, n + 1] = H[n + 1, n] = mp.sqrt(mpf(up[n]) * down[n])
    return H


def decay_rates(up, down, loss):
    values = mp.eigsy(symmetric_form(up, down, loss), eigvals_only=True)
    return sorted(-value for value in values)


def ground_coefficients(rates):
    result = []
    for j, rate in enumerate(rates):
        c = rate * 0 + 1
        for i, other in enumerate(rates):
            if i != j:
                c *= other / (other - rate)
        result.append(c)
    return result


def reversible_weights(up, down):
    weights = [up[0] * 0 + 1]
    for a, b in zip(up, down):
        weights.append(weights[-1] * a / b)
    return weights


def mean_life_sum(up, down, k):
    """Mean breaking time from the ground level as a double sum."""
    weights = reversible_weights(up, down)
    exits = list(up) + [k]
    return sum(sum(weights[:n + 1]) / (weights[n] * exits[n])
               for n in range(len(exits)))


# ---- General tests on ladders with random rates --------------------------
rng = np.random.default_rng(7)
size = 6
for trial in range(20):
    up = np.exp(rng.uniform(-1, 1, size - 1)).tolist()
    down = np.exp(rng.uniform(-1, 1, size - 1)).tolist()
    k = float(np.exp(rng.uniform(-1, 1)))
    top_loss = [0.0] * (size - 1) + [k]
    every_loss = np.exp(rng.uniform(-1, 1, size)).tolist()
    # Spectrum of the original generator against that of the symmetric form
    for loss in (top_loss, every_loss):
        A = rate_matrix(up, down, loss).astype(float)
        direct = np.linalg.eigvals(A)
        predicted = np.array([float(x) for x in decay_rates(up, down, loss)])
        assert np.max(np.abs(np.imag(direct))) < 1e-9
        assert np.allclose(np.sort(-np.real(direct)), predicted, atol=1e-9)
        assert predicted[0] > 0 and np.min(np.diff(predicted)) > 1e-8
    A = rate_matrix(up, down, top_loss).astype(float)
    rates = np.array([float(x) for x in decay_rates(up, down, top_loss)])
    weights = np.array(reversible_weights(up, down))
    root = np.sqrt(weights)
    # Quadratic form: similarity-transformed generator against sum of squares
    x = rng.normal(size=size)
    y = x / root
    H_direct = A * root[None, :] / root[:, None]
    squares = np.sum(weights[:-1] * np.array(up) * np.diff(y)**2)
    squares += k * weights[-1] * y[-1]**2
    assert np.isclose(-x @ H_direct @ x, squares, rtol=1e-10)
    # Survival: matrix exponential against sums of exponentials
    coefficients = np.array(ground_coefficients(rates.tolist()))
    assert np.all(coefficients * (-1.0)**np.arange(size) > 0)
    H = np.array(symmetric_form(up, down, top_loss).tolist(), dtype=float)
    eigenvalues, vectors = np.linalg.eigh(H)
    positive = (vectors.T @ root)**2 / weights.sum()
    for t in (0.3, 2.0, 9.0):
        P = expm(A * t)
        assert abs(P[:, 0].sum() - coefficients @ np.exp(-rates * t)) < 1e-7
        start = weights / weights.sum()
        assert abs((P @ start).sum() - positive @ np.exp(eigenvalues * t)) < 1e-9
    # Short-time law: first nonzero derivative of survival has order size
    vector = np.eye(size)[0]
    for order in range(1, size + 1):
        vector = A @ vector
        expected = -k * np.prod(up) if order == size else 0.0
        scale = np.abs(vector).sum() + 1
        assert abs(vector.sum() - expected) < 1e-10 * scale
    # Mean life: linear solve against both formulas, and the two bounds
    life = np.linalg.solve(-A, np.eye(size)[0]).sum()
    assert np.isclose(life, np.sum(1 / rates), rtol=1e-8)
    assert np.isclose(life, mean_life_sum(up, down, k), rtol=1e-8)
    assert 1 / life <= rates[0] <= k * weights[-1] / weights.sum()

# ---- Cases outside the assumptions ---------------------------------------
cycle = rate_matrix([1.0, 1.0], [0.05, 0.05], [0.0, 0.0, 0.05]).astype(float)
cycle[0, 2] += 1.0
cycle[2, 2] -= 1.0
cycle_values, cycle_vectors = np.linalg.eig(cycle)
cycle_parts = cycle_vectors.sum(axis=0) * np.linalg.inv(cycle_vectors)[:, 0]
osc = int(np.argmax(np.imag(cycle_values)))
assert np.imag(cycle_values[osc]) > 0.1 and abs(cycle_parts[osc]) > 1e-3
balanced = cycle.copy()
reverse = 1.0 * (1.0 / 0.05)**2      # closes the cycle in detailed balance
balanced[2, 0] += reverse
balanced[0, 0] -= reverse
assert np.max(np.abs(np.imag(np.linalg.eigvals(balanced)))) < 1e-9
one_way = rate_matrix([1.0, 1.0], [0.0, 0.0], [0.0, 0.0, 1.0]).astype(float)
assert np.linalg.matrix_rank(one_way + np.eye(3)) == 2   # one eigenvector only
assert abs(expm(2 * one_way)[:, 0].sum() - 5 * math.exp(-2)) < 1e-12

# ---- Si-H stretch ladder at a Si/SiO2 interface: rough typical values ----
kB = mpf(constants.k) / mpf(constants.e)           # eV/K
hbar = constants.hbar / constants.e                # eV s
quantum, barrier = mpf('0.25'), mpf('2.5')         # eV
levels, temperature = 10, mpf(300)                 # count, K
gamma, attempt = mpf(10)**9, mpf(10)**13           # 1/s
drain_current, thickness = 0.5, 2.0                # mA/um, nm
cross_section, drain_bias = 5e-19, 1.2             # cm2, V
current_density = drain_current * 1e-3 / 1e-4 / (thickness * 1e-7)  # A/cm2
electron_rate = mpf(cross_section * current_density / constants.e)  # 1/s


def bond_ladder(gaps, T=temperature, height=barrier, all_levels=False, boost=1):
    up, down, energies = [], [], [mpf(0)]
    for n, gap in enumerate(gaps):
        phonons = 1 / mp.expm1(gap / (kB * T))
        up.append((n + 1) * (gamma * phonons + electron_rate))
        down.append((n + 1) * (gamma * (phonons + 1) + electron_rate))
        energies.append(energies[-1] + gap)
    loss = [boost * attempt * mp.exp(-(height - E) / (kB * T)) for E in energies]
    if not all_levels:
        loss[:-1] = [mpf(0)] * (len(loss) - 1)
    return up, down, loss


gaps = [quantum] * (levels - 1)
up, down, loss = bond_ladder(gaps)
k = loss[-1]
A = rate_matrix(up, down, loss)
A_mp = mp.matrix(A.tolist())
rates = decay_rates(up, down, loss)
coefficients = ground_coefficients(rates)
direct = sorted(mp.eig(A_mp.copy(), left=False, right=False),
                key=lambda z: -mp.re(z))
for value, rate in zip(direct, rates):
    assert abs(value + rate) < mpf(10)**-15 * rate


def survival(t):
    return sum(c * mp.exp(-r * t) for c, r in zip(coefficients, rates))


for t in (mpf(10)**-9, mpf(10), mpf(100)):
    P = mp.expm(A_mp * t)
    assert abs(sum(P[n, 0] for n in range(levels)) - survival(t)) < mpf(10)**-20
unit = mp.matrix([1] + [0] * (levels - 1))
mean_life = sum(mp.lu_solve(-A_mp, unit))
assert abs(mean_life / mean_life_sum(up, down, k) - 1) < mpf(10)**-20
assert abs(mean_life / sum(1 / r for r in rates) - 1) < mpf(10)**-20
weights = reversible_weights(up, down)
upper_bound = k * weights[-1] / sum(weights)
slow = rates[0]
assert 1 / mean_life <= slow <= upper_bound
delay = mp.log(coefficients[0]) / slow
assert abs(delay / sum(1 / r for r in rates[1:]) - 1) < mpf(10)**-6

# ---- Sizes of neglected effects ------------------------------------------


def slow_ratio(*args, **kwargs):
    return decay_rates(*bond_ladder(*args, **kwargs))[0] / slow


# Morse well with the same first gap and the same barrier above ground level
b = 4 * barrier - 2 * quantum
chi = (b - mp.sqrt(b**2 - 4 * quantum**2)) / 2
depth_number = (quantum + 2 * chi) / (2 * chi)
morse_levels = int(mp.ceil(depth_number - mpf('0.5')))
morse_gaps = [quantum - 2 * chi * n for n in range(morse_levels - 1)]
grid = np.linspace(-1.5, 12.0, 6001)
step = grid[1] - grid[0]
well = float(depth_number)**2 * (1 - np.exp(-grid))**2
numeric = float(chi) * eigh_tridiagonal(
    2 / step**2 + well, -np.ones(len(grid) - 1) / step**2,
    eigvals_only=True, select='i', select_range=(0, 14))
formula = np.cumsum([0.0] + [float(g) for g in morse_gaps[:14]])
assert np.max(np.abs(numeric - numeric[0] - formula)) < 2e-3
well_depth = float(chi * depth_number**2)
assert abs(well_depth - numeric[0] - float(barrier)) < 2e-3
morse_ratio = slow_ratio(morse_gaps, all_levels=True)

lower_ratio = slow_ratio(gaps, all_levels=True)
disorder = mpf('0.1')                              # eV
weak_ratio = slow_ratio(gaps, height=barrier - disorder)
strong_ratio = slow_ratio(gaps, height=barrier + disorder)
oxide_field, dipole = 5.0, 0.05                    # MV/cm, e nm
field_shift = oxide_field * 0.1 * dipole           # eV, as 1 MV/cm = 0.1 V/nm
field_ratio = slow_ratio(gaps, height=barrier - mpf(field_shift))
barrier_quantum = mpf('0.1')                       # eV, curvature of barrier top
half_angle = barrier_quantum / (2 * kB * temperature)
assert half_angle < mp.pi                          # above crossover temperature
tunnel_factor = half_angle / mp.sin(half_angle)
tunnel_ratio = slow_ratio(gaps, boost=tunnel_factor)
hot_ratio = slow_ratio(gaps, T=mpf(400))

overtone = mpf('0.01')                             # two-quantum / one-quantum
B = A.copy()
for n in range(levels - 2):
    jump = overtone * electron_rate * (n + 1) * (n + 2)
    B[n + 2, n] += jump
    B[n, n] -= jump
    B[n, n + 2] += jump
    B[n + 2, n + 2] -= jump
overtone_values = sorted(mp.eig(mp.matrix(B.tolist()), left=False, right=False),
                         key=lambda z: -mp.re(z))
assert abs(mp.im(overtone_values[0])) < mpf(10)**-20
overtone_ratio = -mp.re(overtone_values[0]) / slow
complex_count = sum(abs(mp.im(z)) > mpf(10)**-20 * abs(z) for z in overtone_values)

single = electron_rate * mp.exp(-(barrier - mpf(drain_bias)) / (kB * temperature))
reform_barrier = mpf('1.5')                        # eV
reform = attempt * mp.exp(-reform_barrier / (kB * temperature))
width_ratio = hbar * float(-A[-1, -1]) / float(quantum)


def show(label, value, unit='', digits=4):
    print(f"{label}: {float(value):.{digits}g} {unit}".rstrip())


osc_value = cycle_values[osc]
print(f"driven 3-level cycle, eigenvalue: {osc_value.real:.4f} "
      f"+ {osc_value.imag:.4f} i (units of up rate)")
show("size of its survival coefficient", abs(cycle_parts[osc]))
print("Si-H example, rough inputs")
show("vibrational quantum", quantum, "eV")
show("barrier above ground level", barrier, "eV")
show("number of levels", levels)
show("temperature", temperature, "K")
show("relaxation rate gamma", gamma, "1/s")
show("attempt rate", attempt, "1/s")
show("drain current per width", drain_current, "mA/um")
show("channel thickness", thickness, "nm")
show("effective cross-section", cross_section, "cm2")
show("current density", current_density, "A/cm2")
show("electron-driven rate I", electron_rate, "1/s")
show("phonon number n_B", 1 / mp.expm1(quantum / (kB * temperature)))
show("up rate 0->1", up[0], "1/s")
show("down rate 1->0", down[0], "1/s")
show("weight ratio per rung", up[0] / down[0])
show("breaking rate k from top", k, "1/s")
for j, (rate, c) in enumerate(zip(rates, coefficients), 1):
    print(f"mode {j}: rate {float(rate):.5g} 1/s, coefficient {float(c):.4g}")
show("first coefficient minus 1", coefficients[0] - 1)
show("mean life", mean_life, "s", 5)
show("upper bound on slow rate", upper_bound, "1/s", 5)
show("incubation delay", delay * 10**9, "ns")
for t in (1, 10, 100):
    show(f"survival at {t} s", survival(mpf(t)), "", 5)
print("neglected effects: slow rate divided by example value")
print(f"Morse, {morse_levels} levels, all break: {float(morse_ratio):.3g}")
show("breaking also from lower levels", lower_ratio, "", 6)
print(f"barrier -/+ {float(disorder)} eV: {float(weak_ratio):.3g} / "
      f"{float(strong_ratio):.3g}")
print(f"field {oxide_field} MV/cm, dipole {dipole} e nm: "
      f"shift {field_shift:.3g} eV, ratio {float(field_ratio):.3g}")
print(f"tunnelling, barrier quantum {float(barrier_quantum)} eV: "
      f"{float(tunnel_ratio):.3g}")
show("operation at 400 K", hot_ratio, "", 3)
print(f"two-quantum fraction {float(overtone)}: ratio "
      f"{float(overtone_ratio):.3g}, complex rates {complex_count}")
print(f"one-electron breaking, ground level only, at {drain_bias} V: {float(single):.2g} 1/s")
print(f"re-formation over {float(reform_barrier)} eV: {float(reform):.2g} 1/s")
show("top-level width / level spacing", width_ratio, "", 2)
print("all good")
```

Running it gives:

```
driven 3-level cycle, eigenvalue: -1.5671 + 0.8364 i (units of up rate)
size of its survival coefficient: 0.009548
Si-H example, rough inputs
vibrational quantum: 0.25 eV
barrier above ground level: 2.5 eV
number of levels: 10
temperature: 300 K
relaxation rate gamma: 1e+09 1/s
attempt rate: 1e+13 1/s
drain current per width: 0.5 mA/um
channel thickness: 2 nm
effective cross-section: 5e-19 cm2
current density: 2.5e+07 A/cm2
electron-driven rate I: 7.802e+07 1/s
phonon number n_B: 6.313e-05
up rate 0->1: 7.808e+07 1/s
down rate 1->0: 1.078e+09 1/s
weight ratio per rung: 0.07243
breaking rate k from top: 6.312e+08 1/s
mode 1: rate 0.029985 1/s, coefficient 1
mode 2: rate 1e+09 1/s, coefficient -2.43e-10
mode 3: rate 2e+09 1/s, coefficient 4.232e-10
mode 4: rate 3.0004e+09 1/s, coefficient -5.409e-10
mode 5: rate 4.0093e+09 1/s, coefficient 4.503e-10
mode 6: rate 5.0846e+09 1/s, coefficient -2.257e-10
mode 7: rate 6.3648e+09 1/s, coefficient 6.251e-11
mode 8: rate 7.9923e+09 1/s, coefficient -9.057e-12
mode 9: rate 1.0118e+10 1/s, coefficient 6.286e-13
mode 10: rate 1.3089e+10 1/s, coefficient -1.441e-14
first coefficient minus 1: 8.206e-11
mean life: 33.35 s
upper bound on slow rate: 0.032109 1/s
incubation delay: 2.737 ns
survival at 1 s: 0.97046
survival at 10 s: 0.74093
survival at 100 s: 0.049863
neglected effects: slow rate divided by example value
Morse, 20 levels, all break: 7.87e-05
breaking also from lower levels: 1.00092
barrier -/+ 0.1 eV: 11.7 / 0.0223
field 5.0 MV/cm, dipole 0.05 e nm: shift 0.025 eV, ratio 2.37
tunnelling, barrier quantum 0.1 eV: 1.93
operation at 400 K: 7.17
two-quantum fraction 0.01: ratio 20.7, complex rates 0
one-electron breaking, ground level only, at 1.2 V: 1.1e-14 1/s
re-formation over 1.5 eV: 6.3e-13 1/s
top-level width / level spacing: 2.7e-05
all good
```
